# Electron-counting charges and the (2×4)/c(2×8) ordering energy of GaAs(001): test program

```python
"""Electrostatic ordering of the GaAs(001) beta2 motif.

Result under test: electron counting gives -1/2 e on each dimer As atom
and +3/4 e on each threefold Ga atom.  The energy difference
    Delta = E[c(2x8)] - E[(2x4)]
per primitive cell comes only from odd harmonics along the dimer direction,
and is not positive for the mirror-symmetric beta2 motif.

Lengths inside functions are in surface spacings s = a/sqrt(2).
Energies inside functions are in e^2/(4 pi eps0 s).
x: dimer direction, period 2; y: across trenches, period 4; z: outward.
lattice_shift is 0 for (2x4) and 1 for c(2x8).
"""
import numpy as np
from scipy import constants as const
from scipy.special import erf, erfc, k0, k1

LAYER = np.sqrt(2.0) / 4.0


def build_surface(top_rows, ga_rows):
    """Count bonds and return sites, local charges and global surplus."""
    sites = [("As", x, y, 0.0) for x in (0, 1) for y in top_rows]
    sites += [("Ga", x, y, -LAYER) for x in (0, 1) for y in ga_rows]
    sites += [("As", x + 0.5, y + 0.5, -2 * LAYER)
              for x in (0, 1) for y in range(4)]
    upper = len(sites)
    sites += [("Ga", x + 0.5, y, -3 * LAYER)
              for x in (0, 1) for y in range(4)]
    species = np.array([site[0] for site in sites])
    xyz = np.array([site[1:] for site in sites], dtype=float)
    d = xyz[:, None] - xyz[None]
    d[..., 0] -= 2 * np.round(d[..., 0] / 2)
    d[..., 1] -= 4 * np.round(d[..., 1] / 4)
    distance = np.linalg.norm(d, axis=2)
    bonded = (distance > 0.1) & (distance < 0.65)
    missing = (4 - bonded.sum(axis=1))[:upper]
    species, xyz = species[:upper], xyz[:upper]
    is_as = species == "As"
    dimer_atom = is_as & (missing == 2)
    lone_pair = is_as & (missing > 0)
    q_as = 5 - 1.25 * (4 - missing) - dimer_atom - 2 * lone_pair
    q_ga = 3 - 0.75 * (4 - missing)
    charge = np.where(is_as, q_as, q_ga)
    # Third-layer As atoms give two bond shares to the bulk below.
    supply = np.where(is_as, 5, 3).sum() - 8 * 2 * 1.25
    bonds = bonded[:upper, :upper].sum() / 2
    demand = 2 * bonds + dimer_atom.sum() + 2 * lone_pair.sum()
    return species, xyz, charge, supply - demand


def place_charges(species, sites, bond, ga_shift=0.0):
    """Dimerize As atoms; optionally move Ga along x toward x = 0.5."""
    pos = sites.copy()
    for i, name in enumerate(species):
        if name == "As":
            centre = 0.5 if abs(pos[i, 2]) < 0.01 else 1.0
            pos[i, 0] = centre + np.sign(pos[i, 0] - centre) * bond / 2
        else:
            pos[i, 0] += np.sign(0.5 - pos[i, 0]) * ga_shift
    return pos


def ewald(pos, q, lattice_shift, alpha=1.0):
    """Energy per cell with two periodic directions."""
    d = pos[:, None] - pos[None]
    dx, dy, dz = d[..., 0], d[..., 1], d[..., 2]
    qq = np.outer(q, q)
    n1, n2 = np.meshgrid(np.arange(-8, 9), np.arange(-4, 5))
    rx = (2 * n1 + lattice_shift * n2).ravel()
    ry = (4 * n2).ravel()
    r = np.sqrt((dx[..., None] + rx)**2 + (dy[..., None] + ry)**2
                + dz[..., None]**2)
    r[r < 1e-9] = np.inf
    real = 0.5 * np.sum(qq[..., None] * erfc(alpha * r) / r)
    m1, m2 = np.meshgrid(np.arange(-5, 6), np.arange(-12, 13))
    keep = (m1 != 0) | (m2 != 0)
    m1, m2 = m1[keep], m2[keep]
    gx = np.pi * m1
    gy = -np.pi * lattice_shift * m1 / 4 + np.pi * m2 / 2
    g = np.hypot(gx, gy)
    z = dz[..., None]
    profile = (np.exp(g * z) * erfc(g / (2 * alpha) + alpha * z)
               + np.exp(-g * z) * erfc(g / (2 * alpha) - alpha * z))
    phase = np.cos(dx[..., None] * gx + dy[..., None] * gy)
    area = 8.0
    wave = np.pi / (2 * area) * np.sum(qq[..., None] * phase * profile / g)
    flat = -np.pi / area * np.sum(qq * (
        dz * erf(alpha * dz)
        + np.exp(-(alpha * dz)**2) / (alpha * np.sqrt(np.pi))))
    return real + wave + flat - alpha / np.sqrt(np.pi) * np.sum(q**2)


def ewald_difference(pos, q):
    return ewald(pos, q, 1) - ewald(pos, q, 0)


def direct_energy(pos, q, lattice_shift):
    """Neutral-cell Coulomb sum, with a smooth window taken to infinity."""
    n1, n2 = np.meshgrid(np.arange(-230, 231), np.arange(-92, 93))
    rx = (2 * n1 + lattice_shift * n2).ravel().astype(float)
    ry = (4 * n2).ravel().astype(float)
    radius2 = rx**2 + ry**2
    keep = (radius2 > 0) & (radius2 < 336**2)
    rx, ry, radius2 = rx[keep], ry[keep], radius2[keep]
    between = np.zeros(len(rx))
    inside = 0.0
    for i in range(len(q)):
        for j in range(len(q)):
            dx, dy, dz = pos[i] - pos[j]
            between += q[i] * q[j] / np.sqrt(
                (dx + rx)**2 + (dy + ry)**2 + dz**2)
            if i < j:
                inside += q[i] * q[j] / np.sqrt(dx**2 + dy**2 + dz**2)
    widths = np.array([24.0, 30.0, 38.0, 48.0, 60.0])
    values = [inside + 0.5 * np.sum(between * np.exp(-radius2 / w**2))
              for w in widths]
    matrix = np.vander(1 / widths, 5, increasing=True)
    return np.linalg.solve(matrix, values)[0]


def row_difference(pos, q, vertical=None):
    """Ordering energy from odd harmonics of charge rows."""
    d = pos[:, None] - pos[None]
    height = d[..., 2] if vertical is None else vertical
    qq = np.outer(q, q)
    total = 0.0
    for n in (-5, -3, -1, 1, 3, 5):
        rho = np.hypot(d[..., 1] + 4 * n, height)
        for m in (1, 3, 5):
            total += np.sum(qq * np.cos(np.pi * m * d[..., 0])
                            * k0(np.pi * m * rho))
    return -2 * total


def alternating_row(kernel):
    """Sum (-1)^n kernel(n) over all integers by repeated averaging."""
    n = np.arange(1, 501)
    partial = kernel(0.0) + 2 * np.cumsum((-1.0)**n * kernel(n))
    tail = partial[-40:]
    while len(tail) > 1:
        tail = 0.5 * (tail[1:] + tail[:-1])
    return tail[0]


# Rough material values and round model parameters.
lattice_nm = 0.565
dimer_nm = 0.25
permittivity = 11.0
temperature = 850.0
young_gpa = 85.0
poisson = 0.30
dimer_force = 5.0       # eV/nm, assumed only for an elastic size estimate
interface_nm = 0.10     # alternative dielectric boundary above top As

spacing = lattice_nm / np.sqrt(2)
bond = dimer_nm / spacing
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
unit = coulomb / spacing
mean_permittivity = (1 + permittivity) / 2

# Electron counting: local charges against a global electron budget.
beta2 = build_surface((0, 1), (-0.5, 0.5, 1.5))
three_dimer = build_surface((0, 1, 2), (-0.5, 0.5, 1.5, 2.5))
full_dimer = build_surface((0, 1, 2, 3), (-0.5, 0.5, 1.5, 2.5))
for surface in (beta2, three_dimer, full_dimer):
    assert abs(surface[2].sum() - surface[3]) < 1e-12
assert abs(beta2[3]) < 1e-12 and abs(three_dimer[3]) < 1e-12
assert full_dimer[3] < -1
charged = np.abs(beta2[2]) > 1e-12
species, sites, q = beta2[0][charged], beta2[1][charged], beta2[2][charged]
assert np.sum(species == "As") == 6 and np.sum(species == "Ga") == 4
pos = place_charges(species, sites, bond)

# Ewald energy against direct summation and a changed splitting parameter.
energy_24 = ewald(pos, q, 0)
energy_28 = ewald(pos, q, 1)
direct_24 = direct_energy(pos, q, 0)
direct_28 = direct_energy(pos, q, 1)
assert abs(energy_24 - direct_24) < 1e-4  # window extrapolation error
assert abs(energy_28 - direct_28) < 1e-4
for shift, energy in ((0, energy_24), (1, energy_28)):
    assert abs(ewald(pos, q, shift, 0.8) - energy) < 1e-10
    assert abs(ewald(pos, q, shift, 1.2) - energy) < 1e-10

# Ordering energy, its causes and its dependence on dimer length.
delta = energy_28 - energy_24
delta_rows = row_difference(pos, q)
assert abs(delta - delta_rows) < 1e-10
ideal_delta = ewald_difference(sites, q)
assert abs(ideal_delta) < 1e-10
top = (species == "As") & (np.abs(sites[:, 2]) < 0.01)
trench = (species == "As") & ~top
delta_top = ewald_difference(pos[top], q[top])
delta_trench = ewald_difference(pos[trench], q[trench])
assert abs(delta - delta_top - delta_trench) < 1e-10
form_factor = np.cos(np.pi * bond / 2)**2
short_bond = 0.3
short_delta = ewald_difference(place_charges(species, sites, short_bond), q)
short_factor = np.cos(np.pi * short_bond / 2)**2
assert abs(delta / short_delta - form_factor / short_factor) < 1e-6
facing_delta = -4 * form_factor * k0(3 * np.pi)
assert abs(facing_delta / delta - 1) < 0.2  # more distant rows omitted

# Mirror-symmetric motifs have no positive difference; a kink can give one.
rng = np.random.default_rng(12)
random_deltas = []
for trial in range(30):
    half = np.column_stack((rng.uniform(0, 2, 4),
                            rng.uniform(0.1, 1.5, 4),
                            rng.uniform(-0.7, 0, 4)))
    reflected = half * np.array([1, -1, 1])
    random_q = rng.normal(size=4)
    random_q -= random_q.mean()
    random_deltas.append(ewald_difference(
        np.vstack((half, reflected)), np.tile(random_q, 2)))
assert max(random_deltas) < 1e-10
kinked = pos.copy()
kinked[top & (np.abs(sites[:, 1] - 1) < 0.01), 0] += 1
kinked_delta = ewald_difference(kinked, q)
assert kinked_delta > 1e-7

# Dielectric boundary: image-charge rows against Ewald cross energies.
height = interface_nm / spacing
image_pos = pos.copy()
image_pos[:, 2] = 2 * height - pos[:, 2]
cross = (ewald_difference(np.vstack((pos, image_pos)), np.tile(q, 2))
         - ewald_difference(pos, q) - ewald_difference(image_pos, q))
z_sum = pos[:, None, 2] + pos[None, :, 2]
image_rows = row_difference(pos, q, z_sum - 2 * height)
assert abs(cross / 2 - image_rows) < 1e-10
image_factor = (permittivity - 1) / (permittivity + 1)
boundary_top = (delta_rows + image_factor
                * row_difference(pos, q, z_sum)) / permittivity
boundary_high = (delta_rows + image_factor * image_rows) / permittivity
assert boundary_top < 0 and boundary_high < 0

# Sideways relaxation of the threefold Ga atoms.
ga_moves_nm = np.linspace(0, 0.03, 61)
ga_deltas = np.array([row_difference(
    place_charges(species, sites, bond, move / spacing), q)
    for move in ga_moves_nm])
ga_test = place_charges(species, sites, bond, 0.02 / spacing)
assert abs(ewald_difference(ga_test, q) - row_difference(ga_test, q)) < 1e-10
assert np.max(ga_deltas) < 1e-10
weakest = np.argmax(ga_deltas)

# Facing-row elastic coupling on an isotropic half-space.
row_distance = 3.0


def elastic_kernel(x):
    r = np.sqrt(x**2 + row_distance**2)
    return (1 - poisson) / r + poisson * x**2 / r**3


elastic_sum = alternating_row(elastic_kernel)
argument = np.pi * row_distance
elastic_formula = 4 * (k0(argument) - poisson * argument * k1(argument))
assert abs(elastic_sum / elastic_formula - 1) < 1e-6
young_ev = young_gpa * 1e9 * 1e-27 / const.e
elastic_delta = ((1 + poisson) / (np.pi * young_ev)
                 * (2 * dimer_force)**2 * elastic_formula / spacing)

screened_delta = delta * unit / mean_permittivity
thermal = const.k * temperature / const.e
cells_for_kt = thermal / abs(screened_delta)
micro = 1e6


def show(label, value, unit_name="", digits=6):
    print(f"{label}: {value:.{digits}g} {unit_name}".rstrip())


show("Lattice constant, rough", lattice_nm, "nm")
show("Surface spacing s", spacing, "nm")
show("Dimer length, rough", dimer_nm, "nm")
show("Electronic relative permittivity, rough", permittivity)
show("Mean permittivity at boundary", mean_permittivity)
show("Coulomb constant k", coulomb, "eV nm")
show("Energy unit k/s", unit, "eV")
show("Charge per dimer As atom", q[species == "As"][0], "e")
show("Charge per threefold Ga atom", q[species == "Ga"][0], "e")
show("Number of charged As atoms per cell", np.sum(species == "As"))
show("Number of charged Ga atoms per cell", np.sum(species == "Ga"))
show("beta2 net charge per cell", q.sum(), "e")
show("Three-dimer cell net charge", three_dimer[2].sum(), "e")
show("Fully dimerized cell net charge", full_dimer[2].sum(), "e")
show("Ewald energy (2x4), unscreened", energy_24 * unit, "eV/cell", 10)
show("Ewald energy c(2x8), unscreened", energy_28 * unit, "eV/cell", 10)
show("Direct-sum energy (2x4)", direct_24 * unit, "eV/cell", 7)
show("Direct-sum energy c(2x8)", direct_28 * unit, "eV/cell", 7)
show("Delta by Ewald, unscreened", delta * unit * micro, "ueV/cell")
show("Delta by Bessel rows", delta_rows * unit * micro, "ueV/cell")
print(f"Ideal sites |Delta| below 0.001 ueV/cell: "
      f"{abs(ideal_delta * unit * micro) < 0.001}")
show("Top-dimer part of Delta", delta_top * unit * micro, "ueV/cell")
show("Trench-dimer part of Delta", delta_trench * unit * micro, "ueV/cell")
show("Dimer factor cos^2(pi b/L)", form_factor)
show("K0(3 pi)", k0(3 * np.pi))
show("Facing-row estimate", facing_delta * unit * micro, "ueV/cell")
show("Kinked-block Delta", kinked_delta * unit * micro, "ueV/cell")
show("Screened Delta", screened_delta * micro, "ueV/cell", 4)
show("Screened Delta, charges at dimer centres",
     screened_delta / form_factor * micro, "ueV/cell", 4)
show("Image result, boundary at top As",
     boundary_top * unit * micro, "ueV/cell", 4)
show("Alternative boundary height", interface_nm, "nm")
show("Image result, alternative boundary",
     boundary_high * unit * micro, "ueV/cell", 4)
for move in (0.01, 0.02, 0.03):
    value = np.interp(move, ga_moves_nm, ga_deltas)
    show(f"Delta / mean permittivity, Ga moved {move:.2f} nm",
         value * unit / mean_permittivity * micro, "ueV/cell", 4)
show("Ga move giving weakest ordering in scan", ga_moves_nm[weakest], "nm")
show("Weakest Delta / mean permittivity in scan",
     ga_deltas[weakest] * unit / mean_permittivity * micro, "ueV/cell", 4)
show("Young modulus, rough", young_gpa, "GPa")
show("Poisson ratio, rough", poisson)
show("Assumed dimer force", dimer_force, "eV/nm")
show("Elastic facing-row estimate", elastic_delta * micro, "ueV/cell", 3)
show("Temperature, rough growth value", temperature, "K")
show("Thermal energy kT", thermal * 1000, "meV", 4)
show("Cells in a row for ordering energy kT", cells_for_kt, "", 3)
show("Corresponding row length", cells_for_kt * 2 * spacing, "nm", 3)
print("verified")
```

Running it gives:

```
Lattice constant, rough: 0.565 nm
Surface spacing s: 0.399515 nm
Dimer length, rough: 0.25 nm
Electronic relative permittivity, rough: 11
Mean permittivity at boundary: 6
Coulomb constant k: 1.43996 eV nm
Energy unit k/s: 3.60428 eV
Charge per dimer As atom: -0.5 e
Charge per threefold Ga atom: 0.75 e
Number of charged As atoms per cell: 6
Number of charged Ga atoms per cell: 4
beta2 net charge per cell: 0 e
Three-dimer cell net charge: 0 e
Fully dimerized cell net charge: -4 e
Ewald energy (2x4), unscreened: -8.191556512 eV/cell
Ewald energy c(2x8), unscreened: -8.191717217 eV/cell
Direct-sum energy (2x4): -8.191555 eV/cell
Direct-sum energy c(2x8): -8.191716 eV/cell
Delta by Ewald, unscreened: -160.705 ueV/cell
Delta by Bessel rows: -160.705 ueV/cell
Ideal sites |Delta| below 0.001 ueV/cell: True
Top-dimer part of Delta: -155.29 ueV/cell
Trench-dimer part of Delta: -5.41495 ueV/cell
Dimer factor cos^2(pi b/L): 0.307558
K0(3 pi): 3.25321e-05
Facing-row estimate: -144.251 ueV/cell
Kinked-block Delta: 128.215 ueV/cell
Screened Delta: -26.78 ueV/cell
Screened Delta, charges at dimer centres: -87.09 ueV/cell
Image result, boundary at top As: -26.56 ueV/cell
Alternative boundary height: 0.1 nm
Image result, alternative boundary: -24.99 ueV/cell
Delta / mean permittivity, Ga moved 0.01 nm: -6.081 ueV/cell
Delta / mean permittivity, Ga moved 0.02 nm: -46.26 ueV/cell
Delta / mean permittivity, Ga moved 0.03 nm: -145.4 ueV/cell
Ga move giving weakest ordering in scan: 0.0085 nm
Weakest Delta / mean permittivity in scan: -5.277 ueV/cell
Young modulus, rough: 85 GPa
Poisson ratio, rough: 0.3
Assumed dimer force: 5 eV/nm
Elastic facing-row estimate: -50.1 ueV/cell
Temperature, rough growth value: 850 K
Thermal energy kT: 73.25 meV
Cells in a row for ordering energy kT: 2.73e+03
Corresponding row length: 2.19e+03 nm
verified
```
